What the Splitting of Charge and Spin Intersubband Raman Peaks Measures

A cold, doped quantum well holds electrons in its lowest subband. Laser light scattered from it loses enough energy to lift electrons to the next subband. With incident and scattered polarisations parallel the loss appears at one energy, and with crossed polarisations at a lower one. Yet the well has a single gap between the two subbands. Both peaks are collective: electrons making the transition disturb the potential that all of them feel, and the disturbance depends on whether the two spins move together or oppositely.

When they move together, charge sloshes across the well and creates an electric field, which stiffens the motion. This is the depolarisation, or Hartree, shift. When they move oppositely, the charges cancel and the field is absent to first order. Exchange and correlation act in both cases, but with different kernels. The splitting therefore measures the Hartree term plus a smaller correlation term between opposite spins. In the well treated below that correction is 8 % of the Hartree term.

**Model and units**

The well is symmetric and modulation-doped, with equal remote donor layers on its two sides. The electrons are unpolarised, at zero temperature, with sheet density N, all in subband 0. The band is parabolic, the in-plane wavevector transfer is zero, and exchange-correlation (xc) is treated in the adiabatic local spin-density approximation (LSDA). The algebra uses effective atomic units: ħ = 1, the band mass m* is 1, and e²/(4πε₀ε) is 1, with ε the static dielectric constant. Frequencies and energies then coincide.

The subband functions φ_j are real and obey

−φ_j''/2 + (v + v_H + v_xc)φ_j = ε_jφ_j,  n(z) = Nφ₀(z)².

Here v is the well potential. A uniform sheet of unit density gives an electron the energy −2π|z| up to a constant, so v_H(z) = −2π∫|z−z'|n(z')dz'. The two equal donor layers produce no field between them.

**Why polarisation selects charge or spin**

Near resonance, a photon with polarisation e_i lifts an electron from a p-like valence state, and a conduction electron fills the hole while emitting a photon with polarisation e_s. Spin-orbit coupling splits the valence states into j = 3/2 and j = 1/2. Let D₃ and D₁ be the inverses of their transition energies minus the photon energy. For linear polarisations, the complex conjugate of the amplitude is, apart from a common factor, a matrix in the conduction spin. Its rows belong to the initial spin and its columns to the final spin, and the conjugation does not affect intensities:

M = Σ_ab e_s,a e_i,b ⟨a|D₃P₃ + D₁P₁|b⟩,

where a and b label p orbitals and P₃, P₁ project on the two multiplets. The operator L·S equals 1/2 for j = 3/2 and −1 for j = 1/2, so

P₃ = (2/3)(1 + L·S),  P₁ = (1/3)(1 − 2L·S).

Each expression gives 1 on its own multiplet and 0 on the other. With (L_c)_ab = −iε_cab and S = σ/2, the double sum over L·S gives −(i/2)(e_s×e_i)·σ. Hence

M = [(2D₃ + D₁)/3] e_s·e_i − i[(D₃ − D₁)/3](e_s×e_i)·σ.

Parallel polarisations leave the first term, which is blind to spin and drives the charge density. Crossed polarisations in the well plane leave σ_z, which drives the two spins oppositely.

Spin-orbit splitting is essential: if D₃ = D₁, the spin term vanishes. For a rough band gap of 1.50 eV, a rough splitting of 0.34 eV and photons of 1.90 eV, D₃ = 1/(1.50−1.90) = −2.5 eV⁻¹ and D₁ = 1/(1.84−1.90) = −16.7 eV⁻¹. The spin-to-charge amplitude ratio is |D₃−D₁|/|2D₃+D₁| = 14.2/21.7 = 0.65. At 1.00 eV it falls to 0.16. The spin amplitude grows near either transition. Tuning near the split-off one also keeps the scattered light away from luminescence at the band gap. This estimate keeps the resonant term and bulk valence states; confinement of the holes changes the coefficients.

**How the electrons respond**

Let a weak potential v₁(z,t) act on one spin species. Every in-plane momentum state has the same φ₀ and the same gaps ω_j = ε_j − ε₀, so one function describes them all:

φ(t) = e^(−iε₀t)[φ₀ + Σ_j c_j(t)φ_j].

To first order, the Schrödinger equation gives

i dc_j/dt = ω_jc_j + V_j,  V_j = ∫ρ_jv₁dz,  ρ_j = φ₀φ_j.

Put x_j = 2Re c_j and y_j = 2Im c_j. The real and imaginary parts are

dx_j/dt = ω_jy_j,  dy_j/dt = −ω_jx_j − 2V_j.

Differentiating the first and inserting the second gives a driven oscillator,

d²x_j/dt² + ω_j²x_j = −2ω_jV_j.  (1)

Each spin has density (N/2)|φ|², and |φ|² changes by Σ_jx_jρ_j. If both spins move together, the total density changes by δn = NΣ_jx_jρ_j. If they move oppositely, δn vanishes to first order and the magnetisation m = n_↑ − n_↓ changes by δm = NΣ_jx_jρ_j, with x_j taken for spin up.

The changed density feeds back on the potential. Write e(n_↑,n_↓) for the xc energy per volume and f_σσ' for its second derivatives. The xc potential on spin σ changes by Σ_σ'f_σσ'δn_σ'. For common motion, δn_↑ = δn_↓ = δn/2; for opposite motion, δn_↑ = −δn_↓ = δm/2. Since f_↑↑ = f_↓↓ in the unpolarised gas, the potentials on spin up are

common motion: f_nδn, f_n = (f_↑↑ + f_↑↓)/2,
opposite motion: f_mδm, f_m = (f_↑↑ − f_↑↓)/2.

These are ∂²e/∂n² and ∂²e/∂m², because n_↑ = (n+m)/2 and n_↓ = (n−m)/2. Common motion also induces the Hartree potential of δn.

Thus V_j = V_j^ext + NΣ_kK_jkx_k, where K = H + X_n for charge and K = X_m for spin. The xc elements are X_jk = ∫ρ_jfρ_kdz with the relevant f. Insert this in (1), set x_j = √ω_j u_j and divide by √ω_j:

d²u_j/dt² + ω_j²u_j + 2NΣ_k√(ω_jω_k)K_jku_k = −2√ω_j V_j^ext.  (2)

The squared mode energies are the eigenvalues of the symmetric matrix

ω_j²δ_jk + 2N√(ω_jω_k)K_jk.  (3)

**The Hartree element**

The element is H_jk = −2π∫∫ρ_j(z)|z−z'|ρ_k(z')dzdz'. Define F_j(z) as the integral of ρ_j from −∞ to z. It vanishes at both ends because φ₀ and φ_j are orthogonal. The potential U_k = −2π∫|z−z'|ρ_k(z')dz' has slope

U_k' = −2π[F_k − (0 − F_k)] = −4πF_k,

since the charge to the left of z pushes one way and the charge to the right the other. Integration by parts gives

H_jk = ∫ρ_jU_kdz = −∫F_jU_k'dz = 4π∫F_jF_kdz.  (4)

The diagonal element is positive: it is twice the field energy, per unit area, of the charge distribution ρ_j. The Hartree term therefore raises the charge mode.

An infinitely deep well of width L shows the scale. With θ = πz/L, φ₀ = √(2/L) sin θ and φ₁ = √(2/L) sin 2θ, so ρ₁ = (4/L)sin²θ cos θ. Integration gives F₁ = (4/3π)sin³θ. The integral of sin⁶θ from 0 to π is 5π/16, hence

H = 4π(16/9π²)(L/π)(5π/16) = 20L/(9π).

The gap is E = 3π²/(2L²), so NH/E grows as NL³ in this fixed-shape limit. Wide, dense wells have large depolarisation shifts relative to their gap.

**Two peaks and their difference**

Keep the transition 0→1, call its gap E, and write H, X_n and X_m for its elements. Matrix (3) reduces to

ω_C² = E² + 2NE(H + X_n),  (5)
ω_S² = E² + 2NE X_m.  (6)

Subtraction leaves

ω_C² − ω_S² = 2NE(H + C),  C = X_n − X_m = ∫ρ₁²f_↑↓dz.  (7)

Exchange has dropped out. Exchange acts between equal spins, so its energy is a sum of one part for each spin,

E_x[n_↑,n_↓] = ½E_x[2n_↑] + ½E_x[2n_↓],

whose mixed derivative is zero. What remains in f_↑↓ is correlation. It is negative here: electrons of opposite spin lower their energy by avoiding one another, and this partly offsets the Hartree stiffening.

Dividing (7) by ω_C + ω_S gives the linear splitting,

ω_C − ω_S = N(H + C)·2E/(ω_C + ω_S).  (8)

When all shifts are small compared with E, the last factor tends to 1 and the splitting tends to N(H + C). For larger shifts the factor must be kept, so the gap is needed as well as the two peaks.

Equation (6) also shows a limit of validity. If 2NX_m approached −E, the spin mode would fall to zero energy and the unpolarised ground state would become unstable.

**A 30 nm well**

The example has width 30 nm, barriers of 0.25 eV, N = 2.0×10¹¹ cm⁻², m* = 0.07 electron masses and ε = 12.5. These are round parameters. Correlation uses the Perdew–Wang parametrisation of the electron gas. The effective energy unit is 0.01219 eV and the length unit 9.45 nm. Energies below keep five decimals so that differences can be followed. Doubling the grid step moves the peaks by up to 0.00002 eV, so the last digit is not certain, and the model does not predict a real sample that closely.

The self-consistent gap is E = 0.01256 eV. The Fermi energy, πN in effective units, is 0.00684 eV, so the second subband is empty at zero temperature. The shifts are

NH = 0.00594 eV,
NX_n = −0.00154 eV,
NX_m = −0.00105 eV,
NC = −0.00154 + 0.00105 = −0.00049 eV.

Equations (5) and (6) give

ω_C = √[0.01256² + 2(0.01256)(0.00594 − 0.00154)] = 0.01638 eV,
ω_S = √[0.01256² − 2(0.01256)(0.00105)] = 0.01146 eV.

The Raman shifts are 132 cm⁻¹ and 92 cm⁻¹. The charge peak lies above the gap and the spin peak below it. Including all subbands in (3) leaves both energies unchanged to the digits shown.

Read backwards, the peaks give

(0.01638² − 0.01146²)/(2×0.01256) = 0.00545 eV.

This is N(H + C) = 0.00594 − 0.00049 eV. Taken for the Hartree shift itself, it is 8 % too low. The raw splitting, 0.00492 eV, would be 17 % too low, because it also omits the factor in (8), here 0.90.

The infinite-well formula gives a rougher estimate. With L = 30/9.45 = 3.175 and N = 0.1786 in effective units, NH = 0.1786×20×3.175/(9π) = 0.401, or 0.0049 eV. The self-consistent value is about a fifth larger. The real wavefunctions differ through finite barriers and through the electrons' own potential; the calculation does not separate these two causes. For quantitative work, calculate H from the self-consistent functions.

**Which force causes which shift**

Two substitutions, with the ground state and gap held fixed, isolate the causes. Removing the Hartree kernel from the charge response lowers its peak from 0.01638 to 0.01091 eV. It then lies slightly below the spin peak, as negative C requires. Subtracting f_↑↓ from f_n instead leaves f_m, the spin kernel, and raises the charge peak to 0.01675 eV. The output labels this value "without f_updown". Setting f_↑↓ to zero inside f_n would subtract only half of it and give 0.01657 eV. With the peak at 0.01675 eV, equation (7) returns (0.01675² − 0.01146²)/(2×0.01256) = 0.00594 eV, the Hartree shift itself.

The linear formulas were also tested against direct motion in time. The two spins received momentum kicks of 0.01 effective atomic units, equal in one run and opposite in the other, and the nonlinear time-dependent Kohn–Sham equations were followed. The oscillations had energies 0.01638 and 0.01146 eV, in agreement with (3). Doubling the opposite kicks multiplied the magnetisation by 2.000 and the disturbance of total charge by 3.999. The charge disturbance is thus second order, which is why no Hartree field enters the spin mode at first order.

**A parabolic well: when the charge peak hides the interaction**

Suppose the bare potential is ω₀²z²/2. Let Z be the mean position of the electrons. Its equation of motion is

N d²Z/dt² = −Nω₀²Z − ∫n v_H'dz − Σ_σ∫n_σv_xc,σ'dz.

The Hartree integral is zero because the force between two sheets is equal and opposite. For the xc integral, v_xc,σ = ∂e/∂n_σ gives

Σ_σn_σv_xc,σ' = (Σ_σn_σv_xc,σ − e)',

whose integral vanishes when the density vanishes at both ends. Hence Z oscillates at ω₀ for any density. Opposite motion has no such protection, because the two spins exert forces on each other. Once they separate, their Coulomb repulsion pushes them further apart and lowers the frequency; correlation offsets a small part of this. The repulsion needs no induced Hartree field: it is already contained in the static v_H, which lowers the gap in (6).

For ω₀ = 1 and N = 0.1 in effective units, the calculation gives a gap of 0.8276, a charge mode at 1.00000 and a spin mode at 0.7727. A finer grid raises the gap and the spin mode by 0.0001 to 0.0002. The self-consistent gap falls, and the upward shift of the charge mode restores the bare frequency. In such a well the charge peak alone says nothing about density or interaction. The spin peak and the gap still do.

**Why one line dominates each channel**

Each channel also contains higher transitions. In backscattering, light transfers a wavevector q_z = 2×refractive index×photon energy/(ħc). With a rough index of 3.5 and 1.90 eV photons, q_z = 0.0674 nm⁻¹. The phase across the well is q_zL = 2.0, enough to excite the odd 0→1 motion.

Let Z_jμ be the normalised eigenvectors of (3), Ω_μ the mode energies and r_j = ∫ρ_je^(iq_zz)dz. Projecting (2) on mode μ gives the strength per electron

S_μ = |Σ_jZ_jμ√ω_j r_j|²/Ω_μ.

The normalisation follows from the uncoupled case, where S_j must be |r_j|². Completeness of the eigenvectors gives

Σ_μΩ_μS_μ = Σ_jω_j|r_j|² = ⟨(p+q_z)² − p²⟩/2 = q_z²/2,

because ⟨p⟩ = 0 in φ₀. Interactions move strength between modes but preserve this weighted sum, with q_z in effective units. In the example the lowest mode carries 92 % of the intersubband strength in the charge channel and 94 % in the spin channel. These shares assume that light couples to a pure density or spin density. Close to resonance the denominators D depend on electron momentum, and this assumption weakens.

**What real wells change**

The parameters lie in the rough regime of GaAs/AlGaAs wells. These crystals are polar, so a static dielectric constant is only an approximation. The charge mode's field also moves the ions, with

ε(ω) = ε_∞(ω_LO² − ω²)/(ω_TO² − ω²),  ε_∞ = ε(ω_TO/ω_LO)².

For rough phonon energies ω_LO = 0.036 eV and ω_TO = 0.033 eV, ε rises by about 5 % at the charge peak. The induced Hartree term falls in proportion, and the peak moves from 0.01638 to 0.01616 eV. The spin peak carries no first-order field and stays put in this estimate. Equation (7) used without the phonon correction would then give 0.0052 eV, 13 % below the static Hartree shift. The correction grows as the charge peak approaches ω_TO from below.

Other effects have these sizes for the same well:

- Nonparabolicity changes E by an amount that depends on how the barriers are treated. The first-order estimate −⟨T²⟩/E_g, with T the kinetic energy and E_g = 1.50 eV, gives −0.00044 eV, or −3.5 %, but nearly half of this comes from the barrier tails. An energy-dependent mass in the well alone gives −0.00017 eV, or −1.4 %. A reliable value needs the barrier's own band parameters. Between zero in-plane momentum and the Fermi edge, the first-order estimate changes the gap by a further 0.00012 eV.
- An in-plane wavevector of 10⁴ cm⁻¹ spreads the single-pair energies by ±0.00012 eV and lowers H by 1 %. The spread grows linearly with that wavevector.
- With the subband energies held fixed, the upper subbands hold 0.02 % of the electrons at 10 K and 18 % at 77 K. At 77 K the one-subband formulas fail: upward and downward transitions compete, and transitions from subband 1 appear.
- Only 0.3 % of the electrons sit in the barriers. The field at the well edge is 0.0145 MV/cm, far below a rough breakdown scale of 0.4 MV/cm. Across 8 nm of barrier it changes the potential by about 0.012 eV, small beside 0.25 eV.

The LSDA itself is harder to size. The choice of correlation parametrisation alone matters beyond the digits shown: four other common ones give NC between −0.00047 and −0.00055 eV, or 8 to 9 % of NH, and a spin peak between 0.01143 and 0.01154 eV, while the charge peak moves by about 0.00001 eV. At the peak density r_s is 1.38, but the local Fermi wavelength is 43 nm, longer than the well is wide. Slow density variation therefore cannot justify the local kernel. Nonlocality and memory in xc are omitted, as are disorder and the steps in mass and dielectric constant at the walls. The mass step is not negligible: a rough barrier mass of 0.092 electron masses lowers E by 0.0004 eV, or 3 %, the charge peak by 0.0003 eV and the spin peak by 0.0004 eV. If memory can be neglected, the equal-spin kernel still cancels between the two peaks, and equation (7) limits the damage to the inferred Hartree term: with E known independently, a 50 % error in C changes NH by 0.00025 eV, or 4 %.

**Using the spectrum**

Work at about 10 K or below for a well like this one, near normal incidence, and record both polarisation settings with the laser tuned near the split-off transition. Extract the Hartree shift from squared energies:

NH = (ω_C² − ω_S²)/(2E) − NC.

Here E is the Kohn–Sham gap of the model, which a measured single-particle gap matches only approximately. If no separate value of E is available, solve (6) for its positive root,

E = −NX_m + √[(NX_m)² + ω_S²],

using a calculated NX_m. Here this gives 0.00105 + √(0.00105² + 0.01146²) = 0.01256 eV. A 20 % error in NX_m shifts E by about 0.0002 eV, and hence the inferred N(H + C) by about 2 %. This route makes the result depend on the xc model twice, through E and through C.

For a polar material, calculate ω_C with ε(ω) in the induced Hartree term before comparing it with the measured peak. To obtain the density, vary N in the self-consistent calculation until both peaks fit. Scaling H at fixed wavefunctions is insufficient, because E and the wavefunctions change with N too. If the two peaks cannot be fitted together, examine the assumed well profile, phonon screening and upper-subband filling before assigning the mismatch to correlation. The numerical output below lists the values used here.

Values computed for the example and the checks

```
band mass / electron mass: 0.07
static dielectric constant: 12.5
well width: 30.0 nm
barrier height: 0.25 eV
sheet density: 2.0e+11 cm^-2
effective Hartree: 0.01219 eV
effective Bohr radius: 9.450 nm
sheet density, effective a.u.: 0.1786
Fermi energy in subband 0: 0.00684 eV
subband gap E: 0.01256 eV
Hartree shift N*H: 0.00594 eV
charge xc shift N*Xn: -0.00154 eV
spin xc shift N*Xm: -0.00105 eV
opposite-spin correlation N*C: -0.00049 eV
charge peak, one transition: 0.01638 eV
spin peak, one transition: 0.01146 eV
charge peak, all subbands: 0.01638 eV
spin peak, all subbands: 0.01146 eV
charge peak, Raman shift: 132.1 cm^-1
spin peak, Raman shift: 92.4 cm^-1
peak splitting: 0.00492 eV
charge peak, real time: 0.01638 eV
spin peak, real time: 0.01146 eV
N*(H+C) inferred from peaks: 0.00545 eV
inferred / true Hartree shift: 0.9176
charge peak without Hartree kernel: 0.01091 eV
charge peak without f_updown: 0.01675 eV
charge growth in spin mode, kick doubled: 3.999
spin growth in spin mode, kick doubled: 2.000
largest peak change, grid step doubled: 0.000019 eV
parabolic well (bare frequency 1): gap: 0.8276
parabolic well: charge mode: 1.00000
parabolic well: spin mode: 0.7727
band gap, rough: 1.50 eV
valence spin-orbit splitting, rough: 0.34 eV
photon energy: 1.90 eV
spin/charge amplitude at this photon: 0.654
spin/charge amplitude at 1.00 eV: 0.156
refractive index, rough: 3.5
wavevector transfer q_z: 0.0674 nm^-1
lowest mode share, charge channel: 0.923
lowest mode share, spin channel: 0.943
LO phonon energy, rough: 0.036 eV
TO phonon energy, rough: 0.033 eV
charge peak with phonon screening: 0.01616 eV
nonparabolic shift of gap: -0.00044 eV
nonparabolic spread of gap: 0.00012 eV
in-plane wavevector: 1.0e+04 cm^-1
pair continuum half-width there: 0.00012 eV
relative change of H there: -0.0098
upper-subband fraction at 10 K: 1.7e-04
upper-subband fraction at 77 K: 0.181
electron fraction in barriers: 0.00260
field at well edge: 0.0145 MV/cm
r_s at peak density: 1.38
local Fermi wavelength at peak density: 42.8 nm
```
